# Force constants, compliance constants and the O–H bond in water: verification in Python

```python
"""Diagonal force constants and compliance constants of water.

Result under test: at an energy minimum the diagonal force constant of an
O-H length depends on which other internal coordinates are held fixed,
whereas the diagonal element of the inverse force-constant matrix does not.

r1, r2: O-H lengths; theta: HOH angle; d: H-H distance; beta: angle at H1.
F: force-constant matrix in (r1, r2, theta); C: its inverse (compliance).
Calculations use atomic units; printed values are converted.
Level of theory: RHF/cc-pVDZ, harmonic, at the optimized geometry.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, lib

lib.num_threads(1)
HARTREE = physical_constants["Hartree energy"][0]
BOHR = physical_constants["Bohr radius"][0]
N_PER_M = HARTREE / BOHR**2
NANONEWTON = HARTREE / BOHR * 1e9
ATTOJOULE = HARTREE * 1e18
PICOMETRE = BOHR * 1e12


def place_atoms(q):
    r1, r2, theta = q
    return np.array([[0.0, 0.0, 0.0], [r1, 0.0, 0.0],
                     [r2 * np.cos(theta), r2 * np.sin(theta), 0.0]])


def run_scf(q):
    xyz = place_atoms(q)
    mol = gto.M(atom=[[s, tuple(p)] for s, p in zip("OHH", xyz)],
                unit="Bohr", basis="cc-pvdz", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-8
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    return mf


def internal_gradient(mf, q):
    g = mf.nuc_grad_method().kernel()
    c, s = np.cos(q[2]), np.sin(q[2])
    return np.array([g[1, 0], g[2] @ [c, s, 0.0],
                     q[1] * (g[2] @ [-s, c, 0.0])])


def relax(q, free):
    """Minimize over the listed coordinates with a fixed trial curvature."""
    q = np.array(q, dtype=float)
    trial_curvature = np.array([0.60, 0.60, 0.18])
    for _ in range(30):
        mf = run_scf(q)
        g = internal_gradient(mf, q)
        if np.max(np.abs(g[free])) < 2e-7:
            return q, mf
        q[free] -= g[free] / trial_curvature[free]
    raise RuntimeError("geometry relaxation did not converge")


def angle(a, b):
    return np.arccos(a @ b / np.linalg.norm(a) / np.linalg.norm(b))


def primitives(x):
    o, h1, h2 = x.reshape(3, 3)
    return (np.linalg.norm(h1 - o), np.linalg.norm(h2 - o),
            angle(h1 - o, h2 - o), np.linalg.norm(h2 - h1),
            angle(o - h1, h2 - h1))


def jacobian(function, x, h=1e-4):
    columns = []
    for e in np.eye(len(x)) * h:
        columns.append((np.array(function(x + e))
                        - np.array(function(x - e))) / (2 * h))
    return np.array(columns).T


def second_derivatives(function, x, h=1e-3):
    n = len(x)
    e = np.eye(n) * h
    result = np.zeros((n, n))
    for i in range(n):
        for j in range(n):
            result[i, j] = (function(x + e[i] + e[j])
                            - function(x + e[i] - e[j])
                            - function(x - e[i] + e[j])
                            + function(x - e[i] - e[j])) / (4 * h * h)
    return result


# Equilibrium structure and analytic Cartesian Hessian
q_eq, mf_eq = relax([1.80, 1.80, np.radians(104.5)], [0, 1, 2])
assert abs(q_eq[0] - q_eq[1]) < 1e-5
r, theta = 0.5 * (q_eq[0] + q_eq[1]), q_eq[2]
x_eq = place_atoms(q_eq).ravel()
hessian = mf_eq.Hessian().kernel().transpose(0, 2, 1, 3).reshape(9, 9)
hessian = 0.5 * (hessian + hessian.T)
magnitudes = np.sort(np.abs(np.linalg.eigvalsh(hessian)))
assert magnitudes[5] < 1e-4 and magnitudes[6] > 1e-2
hessian_inverse = np.linalg.pinv(hessian, rcond=1e-3, hermitian=True)


def force_constants(coordinates):
    b = jacobian(coordinates, x_eq)
    b_inverse = np.linalg.pinv(b)
    return b_inverse.T @ hessian @ b_inverse, b


F, _ = force_constants(lambda x: primitives(x)[:3])
C = np.linalg.inv(F)
assert np.all(np.linalg.eigvalsh(F) > 0)
f_r, f_rr, f_rt, f_t = F[0, 0], F[0, 1], F[0, 2], F[2, 2]
follow_r2, follow_theta = C[1, 0] / C[0, 0], C[2, 0] / C[0, 0]

# Relaxed scan: r1 is imposed, r2 and theta are reoptimized
step = 0.01
q_plus, mf_plus = relax([r + step, r, theta], [1, 2])
q_minus, mf_minus = relax([r - step, r, theta], [1, 2])
relaxed_scan = (mf_plus.e_tot + mf_minus.e_tot - 2 * mf_eq.e_tot) / step**2
response = (q_plus - q_minus) / (2 * step)
relaxed = 1 / C[0, 0]
assert abs(relaxed_scan / relaxed - 1) < 1e-3
assert abs(response[1] - follow_r2) < 2e-3
assert abs(response[2] - follow_theta) < 2e-3
relaxed_closed = f_r - (f_rr**2 * f_t - 2 * f_rr * f_rt**2
                        + f_rt**2 * f_r) / (f_r * f_t - f_rt**2)
assert abs(relaxed_closed / relaxed - 1) < 1e-4

# Each entry: coordinates (bond of interest first), path with the companions
# held fixed by triangle geometry, closed form, index of the bond
_, _, _, d, beta = primitives(x_eq)
tan_half = np.tan(theta / 2)
cot_half = 1 / tan_half
bend_d = tan_half**2 * f_t / r**2
cross_d = -2 * tan_half * f_rt / r
bend_beta = cot_half**2 * f_t / r**2
cross_beta = 2 * cot_half * f_rt / r


def pick(*indices):
    return lambda x: [primitives(x)[i] for i in indices]


def difference_set(x):
    p = primitives(x)
    return [p[0], p[1] - p[0], p[2]]


def tuned_set(x):
    p = primitives(x)
    return [p[0], p[1] - follow_r2 * p[0], p[2] - follow_theta * p[0]]


cases = {
    "r1 | r2, theta fixed": (
        pick(0, 1, 2), lambda s: (r + s, r, theta), f_r, 0),
    "r1 | r2, d fixed": (
        pick(0, 1, 3),
        lambda s: (r + s, r, np.arccos(((r + s)**2 + r**2 - d**2)
                                       / (2 * r * (r + s)))),
        f_r + cross_d + bend_d, 0),
    "r1 | r2-r1, theta fixed": (
        difference_set, lambda s: (r + s, r + s, theta),
        2 * (f_r + f_rr), 0),
    "r1 | r2, beta fixed": (
        pick(0, 1, 4),
        lambda s: (r + s, r, np.pi - beta
                   - np.arcsin((r + s) * np.sin(beta) / r)),
        f_r - cross_beta + bend_beta, 0),
    "r2 | r1, beta fixed": (
        pick(1, 0, 4),
        lambda s: (r, r + s, np.pi - beta
                   - np.arcsin(r * np.sin(beta) / (r + s))),
        f_r + cross_beta + bend_beta, 1),
    "r1 | tuned companions fixed": (
        tuned_set,
        lambda s: (r + s, r + follow_r2 * s, theta + follow_theta * s),
        relaxed_closed, 0),
}

table = {}
for name, (coordinates, path, closed, bond) in cases.items():
    matrix, b = force_constants(coordinates)
    diagonal = matrix[0, 0]
    compliance = np.linalg.inv(matrix)[0, 0]
    scan = (run_scf(path(step)).e_tot + run_scf(path(-step)).e_tot
            - 2 * mf_eq.e_tot) / step**2
    assert abs(scan / diagonal - 1) < 1e-3
    assert abs(closed / diagonal - 1) < 1e-4
    # companion-free Cartesian expression and the relaxed energy scan
    assert abs(b[0] @ hessian_inverse @ b[0] / compliance - 1) < 1e-4
    assert abs(compliance * relaxed_scan - 1) < 1e-3
    # excess over the relaxed constant from the tangent of the scanned path
    tangent = (np.array(path(1e-4)) - np.array(path(-1e-4))) / 2e-4
    deviation = tangent - C[:, bond] / C[bond, bond]
    excess = deviation @ F @ deviation
    assert abs((1 / C[bond, bond] + excess) / diagonal - 1) < 1e-4
    table[name] = (diagonal, scan, compliance)

diagonals = np.array([v[0] for v in table.values()])
compliances = np.array([v[2] for v in table.values()])
assert diagonals.max() / diagonals.min() > 1.5
assert np.ptp(compliances) / compliances.mean() < 1e-4
bond_gap = table["r2 | r1, beta fixed"][0] - table["r1 | r2, beta fixed"][0]
assert abs(bond_gap) / f_r > 0.01

# Away from a stationary point: quadratic model surface, both bonds stretched
stretch = 5.0 / PICOMETRE
q_ref = np.array([r, r, theta])


def model_energy(q):
    return 0.5 * (q - q_ref) @ F @ (q - q_ref)


def hh_distance(q):
    return np.sqrt(q[0]**2 + q[1]**2 - 2 * q[0] * q[1] * np.cos(q[2]))


def model_energy_new(p):
    r1, dist, th = p
    r2 = r1 * np.cos(th) + np.sqrt(dist**2 - (r1 * np.sin(th))**2)
    return model_energy(np.array([r1, r2, th]))


def relaxed_bend_new(q):
    p = np.array([q[0], hh_distance(q), q[2]])
    return 1 / np.linalg.inv(second_derivatives(model_energy_new, p))[2, 2]


bend_old = 1 / C[2, 2]
bend_new_minimum = relaxed_bend_new(q_ref)
q_stretched = q_ref + np.array([stretch, stretch, 0.0])
bend_new_stretched = relaxed_bend_new(q_stretched)
slope = (F @ (q_stretched - q_ref))[1]
d_slope = jacobian(lambda q: [hh_distance(q)], q_stretched)[0, 1]
corrected = F - slope / d_slope * second_derivatives(hh_distance, q_stretched)
bend_predicted = 1 / np.linalg.inv(corrected)[2, 2]
assert abs(bend_new_minimum / bend_old - 1) < 1e-4
assert abs(bend_new_stretched / bend_predicted - 1) < 1e-4
assert abs(bend_new_stretched / bend_old - 1) > 0.05

print("Water, RHF/cc-pVDZ, optimized geometry")
print(f"O-H length r = {r * PICOMETRE:.3f} pm")
print(f"HOH angle theta = {np.degrees(theta):.3f} deg")
print(f"H-H distance d = {d * PICOMETRE:.3f} pm")
print(f"angle at H1 beta = {np.degrees(beta):.3f} deg")
print(f"tan(theta/2) = {tan_half:.5f}, cot(theta/2) = {cot_half:.5f}")
print("Force constants in (r1, r2, theta):")
print(f"f_r = {f_r * N_PER_M:.2f} N/m")
print(f"f_rr = {f_rr * N_PER_M:.2f} N/m")
print(f"f_rtheta = {f_rt * NANONEWTON:.4f} nN/rad")
print(f"f_theta = {f_t * ATTOJOULE:.5f} aJ/rad^2")
print("Terms added to f_r (N/m):")
print(f"d fixed: cross {cross_d * N_PER_M:.2f}, bend {bend_d * N_PER_M:.2f}")
print(f"beta fixed: cross -/+ {cross_beta * N_PER_M:.2f}"
      f" for r1/r2, bend {bend_beta * N_PER_M:.2f}")
print("Bond | companions: diagonal F (N/m), energy scan (N/m), C (pm/nN)")
for name, (diagonal, scan, compliance) in table.items():
    print(f"{name}: {diagonal * N_PER_M:.2f}, {scan * N_PER_M:.2f},"
          f" {compliance / N_PER_M * 1e3:.5f}")
print(f"largest/smallest diagonal F = {diagonals.max()/diagonals.min():.4f}")
print(f"F(r2) - F(r1) with beta in the set = {bond_gap * N_PER_M:.2f} N/m")
print(f"relaxed constant 1/C = {relaxed * N_PER_M:.2f} N/m")
print(f"relaxed energy scan = {relaxed_scan * N_PER_M:.2f} N/m")
print(f"scan step in r1 = {step * PICOMETRE:.4f} pm")
print("Response to stretching r1 (from C; from relaxed scan):")
print(f"dr2/dr1 = {follow_r2:.5f}; {response[1]:.5f}")
to_deg_pm = np.degrees(1.0) / PICOMETRE
print(f"dtheta/dr1 = {follow_theta * to_deg_pm:.5f};"
      f" {response[2] * to_deg_pm:.5f} deg/pm")
print("Reciprocal bending compliance 1/C_theta, quadratic model (aJ/rad^2):")
print(f"minimum, (r1,r2,theta): {bend_old * ATTOJOULE:.5f}")
print(f"minimum, (r1,d,theta): {bend_new_minimum * ATTOJOULE:.5f}")
print(f"both bonds stretched by {stretch * PICOMETRE:.1f} pm:")
print(f"stretched, (r1,r2,theta): {bend_old * ATTOJOULE:.5f}")
print(f"stretched, (r1,d,theta): {bend_new_stretched * ATTOJOULE:.5f}")
print("tests ok")
```

Printed output:

```
Water, RHF/cc-pVDZ, optimized geometry
O-H length r = 94.629 pm
HOH angle theta = 104.613 deg
H-H distance d = 149.758 pm
angle at H1 beta = 37.693 deg
tan(theta/2) = 1.29415, cot(theta/2) = 0.77271
Force constants in (r1, r2, theta):
f_r = 969.64 N/m
f_rr = -6.81 N/m
f_rtheta = 2.4923 nN/rad
f_theta = 0.78998 aJ/rad^2
Terms added to f_r (N/m):
d fixed: cross -68.17, bend 147.76
beta fixed: cross -/+ 40.70 for r1/r2, bend 52.67
Bond | companions: diagonal F (N/m), energy scan (N/m), C (pm/nN)
r1 | r2, theta fixed: 969.64, 969.74, 1.03998
r1 | r2, d fixed: 1049.23, 1049.33, 1.03998
r1 | r2-r1, theta fixed: 1925.67, 1925.86, 1.03998
r1 | r2, beta fixed: 981.61, 981.71, 1.03998
r2 | r1, beta fixed: 1063.02, 1063.13, 1.03998
r1 | tuned companions fixed: 961.56, 961.65, 1.03998
largest/smallest diagonal F = 2.0027
F(r2) - F(r1) with beta in the set = 81.40 N/m
relaxed constant 1/C = 961.56 N/m
relaxed energy scan = 961.65 N/m
scan step in r1 = 0.5292 pm
Response to stretching r1 (from C; from relaxed scan):
dr2/dr1 = 0.01525; 0.01526
dtheta/dr1 = -0.18352; -0.18350 deg/pm
Reciprocal bending compliance 1/C_theta, quadratic model (aJ/rad^2):
minimum, (r1,r2,theta): 0.77708
minimum, (r1,d,theta): 0.77709
both bonds stretched by 5.0 pm:
stretched, (r1,r2,theta): 0.77708
stretched, (r1,d,theta): 1.02898
tests ok
```
